# Spin-orbit coupling against Jahn-Teller distortion in octahedral t2g ions: test program

```python
# Spin-orbit coupling versus static t2g Jahn-Teller distortion.
# H = zeta sum L.s (L projected on t2g, = -l) - g[Q3(lz^2-2/3)+Q2(lx^2-ly^2)/sqrt3]
#     + Kanamori(J_H) + B(Q2^2+Q3^2)/2 ;  Q3>0 is elongation.
# Reduced units: length g/B, energy g^2/B, lam = zeta B/g^2, (q3,q2)=rho(cos phi,sin phi).
# Under test: d1 keeps 1/3<=rho<=2/3 (rho->1/3, gain->1/18); d5 loses the distortion
# abruptly at lam=1/3 (jump 1/3); d4 likewise at 1/3 (J_H->inf) and 2/3 (J_H=0).
# Formulas are compared with diagonalization of the many-electron Hamiltonian.
import numpy as np
import sympy as sp
from scipy.optimize import brentq, minimize
from scipy.constants import physical_constants as pc

rng = np.random.default_rng(1)
x, y, z = sp.symbols('x y z')
orbs = [y*z, x*z, x*y]
def ang(k, f):
    a, b = [(y, z), (z, x), (x, y)][k]
    return sp.expand(-sp.I*(a*sp.diff(f, b) - b*sp.diff(f, a)))
L = [np.array([[complex(sp.Poly(ang(k, f), x, y, z).coeff_monomial(m)) for f in orbs]
               for m in orbs]) for k in range(3)]
for k in range(3):
    l_vec = np.array([[-1j*int(sp.LeviCivita(k, i, j)) for j in range(3)] for i in range(3)])
    assert np.allclose(L[k], -l_vec)
spin = [np.array([[0, 1], [1, 0]])/2, np.array([[0, -1j], [1j, 0]])/2, np.diag([.5, -.5])]
v3 = -(L[2]@L[2] - 2/3*np.eye(3))
v2 = -(L[0]@L[0] - L[1]@L[1])/np.sqrt(3)
vt = [-(L[i]@L[j] + L[j]@L[i]) for i, j in [(1, 2), (0, 2), (0, 1)]]

def annihilator(k):
    m = np.eye(1)
    for j in range(6):
        m = np.kron(m, np.diag([1., -1.]) if j < k else
                    np.array([[0., 1.], [0., 0.]]) if j == k else np.eye(2))
    return m
c = [annihilator(k) for k in range(6)]          # index 2*orbital + spin
n = [a.T@a for a in c]
def onebody(h):
    return sum(h[i, j]*c[i].T@c[j] for i in range(6) for j in range(6))
hund = np.zeros((64, 64))                       # Kanamori, U=0, U'=-2, J=1
for a in range(3):
    for b in range(3):
        if a != b:
            au, ad, bu, bd = c[2*a], c[2*a+1], c[2*b], c[2*b+1]
            hund += -2*n[2*a]@n[2*b+1] - au.T@ad@bd.T@bu + au.T@ad.T@bd@bu
            if a < b:
                hund += -3*(n[2*a]@n[2*b] + n[2*a+1]@n[2*b+1])
full_so = onebody(sum(np.kron(L[k], spin[k]) for k in range(3)))
full_v = [onebody(np.kron(m, np.eye(2))) for m in [v3, v2] + vt]
count = np.rint(np.diag(sum(n))).astype(int)
SO, V, HU = {}, {}, {}
for N in (1, 4, 5):
    ix = np.ix_(count == N, count == N)
    SO[N], V[N] = full_so[ix], [m[ix] for m in full_v]
    HU[N] = hund[ix] - np.linalg.eigvalsh(hund[ix])[0]*np.eye((count == N).sum())
assert np.allclose(np.linalg.eigvalsh(HU[4]), [0]*9 + [2]*5 + [5])

def e_el(N, rho, phi, lam, J=0.):
    rho, phi = np.broadcast_arrays(np.asarray(rho, float), np.asarray(phi, float))
    h = (lam*SO[N] + J*HU[N] + (rho*np.cos(phi))[..., None, None]*V[N][0]
         + (rho*np.sin(phi))[..., None, None]*V[N][1])
    return np.linalg.eigvalsh(h)[..., 0]
def scan(fun, rlo, rhi=1.5):
    r, p = np.linspace(rlo, rhi, 60), np.linspace(0, np.pi/3, 7)
    dr, dp = r[1]-r[0], p[1]-p[0]
    for _ in range(6):
        val = fun(r[:, None], p[None, :])
        i, j = np.unravel_index(np.argmin(val), val.shape)
        best = (val[i, j], r[i], p[j])
        r = np.linspace(max(rlo, r[i]-dr), min(rhi, r[i]+dr), 11)
        p = np.linspace(max(0, p[j]-dp), min(np.pi/3, p[j]+dp), 11)
        dr, dp = dr/5, dp/5
    return best
def global_min(N, lam, J=0.):
    e0 = e_el(N, 0, 0, lam, J)
    return scan(lambda r, p: r**2/2 + e_el(N, r, p, lam, J) - e0, 0.)
def gain_ratio(N, lam, J=0.):   # largest electronic gain / elastic cost; >1 means distorted
    e0 = e_el(N, 0, 0, lam, J)
    v, r, p = scan(lambda r, p: 2*(e_el(N, r, p, lam, J) - e0)/r**2, 0.02)
    return -v, r, p
def threshold(N, J=0.):
    lc = brentq(lambda l: gain_ratio(N, l, J)[0] - 1, 0.05, 3, xtol=1e-7)
    assert gain_ratio(N, .98*lc, J)[0] > 1
    assert all(gain_ratio(N, f*lc, J)[0] < 1 for f in (1.02, 1.5, 3, 10))
    return (lc,) + gain_ratio(N, lc, J)[1:]
def curvature(N, lam, J=0., phi=0., h=2e-3):
    return 1 + (e_el(N, h, phi, lam, J) + e_el(N, -h, phi, lam, J)
                - 2*e_el(N, 0, 0, lam, J))/h**2
BIG = 1e5   # J_H -> infinity; corrections are of order lam^2/BIG

# selection rule, gaps, and the bound on the electronic gain
for N, J, deg in [(1, 0, 4), (5, 0, 2), (4, 0, 1), (4, .3, 1), (4, 3, 1), (4, 100, 1)]:
    w, u = np.linalg.eigh(SO[N] + J*HU[N])
    assert np.sum(w < w[0] + 1e-9) == deg
    gap = w[deg] - w[0]
    proj = [u[:, :deg].conj().T@m@u[:, :deg] for m in V[N]]
    if N == 1:
        a, b = proj[:2]
        assert np.allclose(a@a, np.eye(4)/9) and np.allclose(b@b, np.eye(4)/9)
        assert np.allclose(a@b + b@a, 0)
        continue
    assert max(np.abs(m).max() for m in proj) < 1e-10
    assert gap > 0.5 and (N == 4 or abs(gap - 1.5) < 1e-10)
    for _ in range(50):
        v = sum(q*m for q, m in zip(rng.normal(size=5), V[N]))
        v *= rng.uniform(.05, .95)*gap/np.linalg.norm(v, 2)
        nv = np.linalg.norm(v, 2)
        assert w[0] - np.linalg.eigvalsh(SO[N] + J*HU[N] + v)[0] <= nv**2/(gap-nv) + 1e-10

# secular cubics, cubic symmetry of the surface, radial slope for d1
for _ in range(40):
    r, p, l = rng.uniform(.05, 1.2), rng.uniform(0, 2*np.pi), rng.uniform(.05, 2)
    e2, e3 = -r*r/3, 2*r**3/27*np.cos(3*p)
    top = lambda s, t: np.roots([1, 1.5*s*l, e2, s*l*e2/2 + t*e3]).real.max()
    assert abs(e_el(1, r, p, l) - (-l/2 - top(1, 1))) < 1e-7
    assert abs(e_el(5, r, p, l) - (l/2 - top(-1, -1))) < 1e-7
    assert abs(e_el(4, r, p, l, BIG) - (l/2 - top(-1, 1))) < 1e-4
    assert abs(e_el(4, r, p, l, 0) - 2*e_el(5, r, p, l)) < 1e-10
    for N in (1, 4, 5):
        assert np.ptp(e_el(N, r, [p, -p, p + 2*np.pi/3], l, .7)) < 1e-10
    slope = (e_el(1, r + 1e-5, p, l) - e_el(1, r - 1e-5, p, l))/2e-5
    assert -2/3 - 1e-7 <= slope <= -1/3 + 1e-7

# d1
R1 = lambda s, l: np.sqrt(s*s + s*l + 2.25*l*l)
x_d1 = lambda l: brentq(lambda s: s - 1/6 - (2*s + l)/(4*R1(s, l)), .3, .7, xtol=1e-14)
de_d1 = lambda s, l: s*s/2 - s/6 + .75*l - R1(s, l)/2
last = 1
for l in (1e-3, .1, .3, 1, 3, 10):
    e, r, p = global_min(1, l)
    assert abs(r - x_d1(l)) < 1e-4 and abs(e - de_d1(x_d1(l), l)) < 1e-8
    assert np.cos(3*p) < -.999 and 1/3 < r < last and e < -1/18
    last = r
e, r, p = global_min(1, 0.)
assert abs(r - 2/3) < 1e-4 and abs(e + 2/9) < 1e-8
gain0, rho0 = -e, r
def force_d1(s, l):
    u = np.linalg.eigh(l*SO[1] - s*V[1][0])[1][:, 0]
    return s - (u.conj()@V[1][0]@u).real
l = 1000.
x_inf = brentq(force_d1, .3, .7, args=(l,), xtol=1e-14)
gain_inf = -(x_inf**2/2 + e_el(1, -x_inf, 0, l) - e_el(1, 0, 0, l))
assert abs((x_inf - 1/3)*l/(8/81) - 1) < 5e-3 and abs(gain_inf - 1/18) < 1e-4
ph = np.linspace(0, 2*np.pi, 25)
warp = (e_el(1, 1/3, ph, l) + l/2 + 1/9)*l
assert np.abs(warp + 2/243*(1 - np.cos(3*ph))).max() < 5e-3*4/243

# d5
R5 = lambda s, l: np.sqrt(s*s - s*l + 2.25*l*l)
q_d5 = lambda l: brentq(lambda s: s - 1/6 - (2*s - l)/(4*R5(s, l)), 1/3, 2/3)
lc5, rc5, pc5 = threshold(5)
assert abs(lc5 - 1/3) < 1e-5 and abs(rc5 - 1/3) < 1e-3 and np.cos(3*pc5) > .999
for l in (.05, .2, .31, .33):
    e, r, p = global_min(5, l)
    assert abs(r - q_d5(l)) < 1e-4 and np.cos(3*p) > .999
    edge = 1/3 + np.sqrt(1 - 3*l)
    assert abs(edge**2/2 + e_el(5, edge, 0, l) + l) < 1e-10
for l in (.2, .5, 2, 20):
    for p in (0, .4, 1.3):
        assert abs(curvature(5, l, 0, p) - (1 - 8/(27*l))) < 1e-4
        assert abs(curvature(4, l, 0, p) - (1 - 16/(27*l))) < 2e-4
cub = (e_el(5, .01, 0, 1.) - e_el(5, -.01, 0, 1.))/2e-6
assert abs(cub/(-8/243) - 1) < 1e-3
ls5 = brentq(lambda l: float(curvature(5, l, h=5e-4)), .1, 1)
assert abs(ls5 - 8/27) < 1e-5
def tangency(l):
    yy = np.sqrt(l**(4/3) - 2*l*l)
    return yy + l/2 - 1/6 - yy/(2*l**(2/3))
lu5 = brentq(tangency, 1/3, .35)
qs = np.arange(.002, 1, .002)
rise = lambda l: np.diff(qs**2/2 + e_el(5, qs, 0, l)).min()
assert rise(lu5 - 1e-3) < 0 < rise(lu5 + 1e-3)

# d4
g, B, JH = 2.0, 20.0, 0.5
eu, lu = g*g/B, g/B
th4 = {J: threshold(4, J) for J in (0., .5, JH/eu, BIG)}
assert abs(th4[0.][0] - 2/3) < 1e-5 and abs(th4[0.][1] - 2/3) < 1e-3
assert np.cos(3*th4[0.][2]) > .999
assert abs(th4[BIG][0] - 1/3) < 1e-3 and abs(th4[BIG][1] - 1/3) < 5e-3
assert np.cos(3*th4[BIG][2]) < -.99

# all five modes, equal force constants, trigonal coupling gt
def e5(N, q, l, gt):
    v = sum(a*w*m for a, w, m in zip(q, [1, 1, gt, gt, gt], V[N]))
    return np.linalg.eigvalsh(l*SO[N] + v)[0]
def multistart(f):
    return min(minimize(f, .3*rng.normal(size=5), method='BFGS').fun for _ in range(12))
for gt in (.3, 1.):
    unit = max(1, 3*gt*gt)
    l = unit/3
    assert abs(multistart(lambda q: 2*(e5(5, q, l, gt) + l)/(q@q)) + 1) < 1e-5
    l = 2.
    ref = unit*de_d1(x_d1(l/unit), l/unit)
    assert abs(multistart(lambda q: q@q/2 + e5(1, q, l, gt) + l/2) - ref) < 1e-6

# worked example
Ha, a0 = pc['Hartree energy in eV'][0], pc['Bohr radius'][0]*1e10
shape = lambda r, p: ('undistorted' if r < 1e-4 else 'elongated' if np.cos(3*p) > .99
                      else 'compressed' if np.cos(3*p) < -.99 else 'orthorhombic')
print(f"g = {g} eV/A, B = {B} eV/A^2, J_H = {JH} eV")
print(f"energy unit g^2/B = {eu:.4f} eV, length unit g/B = {lu:.4f} A")
print(f"d1 zeta=0: |Q| = {rho0*lu:.5f} A, gain = {gain0*eu:.5f} eV")
print(f"d1 lam=1000: |Q| = {x_inf*lu:.5f} A = {x_inf*lu/a0:.5f} bohr")
print(f"d1 lam=1000: gain = {gain_inf*eu:.5f} eV")
print(f"d1 ratios: |Q| {x_inf/rho0:.4f}, gain {gain_inf/gain0:.4f}")
print(f"d5 lam_c = {lc5:.5f}, zeta_c = {lc5*eu:.5f} eV = {lc5*eu/Ha:.6f} Ha")
print(f"d5 jump of |Q| = {rc5*lu:.4f} A")
print(f"d5 lower spinodal lam = {ls5:.5f}, zeta = {ls5*eu:.5f} eV")
print(f"d5 upper spinodal lam = {lu5:.5f}, zeta = {lu5*eu:.5f} eV")
cnorm = np.linalg.norm(V[5][0], 2)
assert lc5 < 4*cnorm**2/1.5
print(f"d5 sufficient bound lam > {4*cnorm**2/1.5:.4f}")
for J, (lc, r, p) in th4.items():
    print(f"d4 J_H = {J*eu:g} eV: lam_c = {lc:.4f}, zeta_c = {lc*eu:.4f} eV,"
          f" jump {r*lu:.4f} A, {shape(r, p)}")
print(f"d4 J_H = {JH} eV: zeta_c = {th4[JH/eu][0]*eu/Ha:.6f} Ha")
for zeta in (.04, .4):
    l = zeta/eu
    print(f"zeta = {zeta} eV, lam = {l:.3f}")
    print(f"  d1 root x = {x_d1(l):.5f}, R = {R1(x_d1(l), l):.5f} (reduced)")
    if l < lc5:
        print(f"  d5 root q = {q_d5(l):.5f}, R = {R5(q_d5(l), l):.5f} (reduced)")
    for N, lc in ((1, np.inf), (4, th4[JH/eu][0]), (5, lc5)):
        e, r, p = global_min(N, l, JH/eu)
        assert (r > .05) == (l < lc) and (r > .05 or r < 1e-4)
        print(f"  d{N}: |Q| = {r*lu:.5f} A, gain = {abs(e)*eu:.5f} eV, {shape(r, p)}")
    for N, deg in ((4, 1), (5, 2)):
        w = np.linalg.eigvalsh(l*SO[N] + JH/eu*HU[N])
        print(f"  d{N}: gap = {(w[deg]-w[0])*eu:.4f} eV,"
              f" B_eff(Q=0) = {B*curvature(N, l, JH/eu):.3f} eV/A^2")
    re = brentq(lambda s: force_d1(-s, l), .1, .7)
    saddle = re**2/2 + e_el(1, re, 0, l) + l/2
    assert abs(re - 1/3) < 1e-8 and abs(saddle + 1/18) < 1e-10
    print(f"  d1 elongated point: Q = {re*lu:.5f} A,"
          f" above minimum by {(saddle - de_d1(x_d1(l), l))*eu:.6f} eV")
print("all tests passed")
```

It prints:

```
g = 2.0 eV/A, B = 20.0 eV/A^2, J_H = 0.5 eV
energy unit g^2/B = 0.2000 eV, length unit g/B = 0.1000 A
d1 zeta=0: |Q| = 0.06667 A, gain = 0.04444 eV
d1 lam=1000: |Q| = 0.03334 A = 0.06301 bohr
d1 lam=1000: gain = 0.01111 eV
d1 ratios: |Q| 0.5002, gain 0.2501
d5 lam_c = 0.33333, zeta_c = 0.06667 eV = 0.002450 Ha
d5 jump of |Q| = 0.0333 A
d5 lower spinodal lam = 0.29630, zeta = 0.05926 eV
d5 upper spinodal lam = 0.33828, zeta = 0.06766 eV
d5 sufficient bound lam > 1.1852
d4 J_H = 0 eV: lam_c = 0.6667, zeta_c = 0.1333 eV, jump 0.0667 A, elongated
d4 J_H = 0.1 eV: lam_c = 0.3335, zeta_c = 0.0667 eV, jump 0.0283 A, compressed
d4 J_H = 0.5 eV: lam_c = 0.3300, zeta_c = 0.0660 eV, jump 0.0331 A, compressed
d4 J_H = 20000 eV: lam_c = 0.3333, zeta_c = 0.0667 eV, jump 0.0333 A, compressed
d4 J_H = 0.5 eV: zeta_c = 0.002426 Ha
zeta = 0.04 eV, lam = 0.200
  d1 root x = 0.63316, R = 0.78582 (reduced)
  d5 root q = 0.60236, R = 0.57651 (reduced)
  d1: |Q| = 0.06332 A, gain = 0.02960 eV, compressed
  d4: |Q| = 0.06009 A, gain = 0.01126 eV, compressed
  d5: |Q| = 0.06024 A, gain = 0.01145 eV, elongated
  d4: gap = 0.0213 eV, B_eff(Q=0) = -9.449 eV/A^2
  d5: gap = 0.0600 eV, B_eff(Q=0) = -9.629 eV/A^2
  d1 elongated point: Q = 0.03333 A, above minimum by 0.018488 eV
zeta = 0.4 eV, lam = 2.000
  d1 root x = 0.38678, R = 3.15011 (reduced)
  d1: |Q| = 0.03868 A, gain = 0.01294 eV, compressed
  d4: |Q| = 0.00000 A, gain = 0.00000 eV, undistorted
  d5: |Q| = 0.00000 A, gain = 0.00000 eV, undistorted
  d4: gap = 0.3064 eV, B_eff(Q=0) = 16.826 eV/A^2
  d5: gap = 0.6000 eV, B_eff(Q=0) = 17.037 eV/A^2
  d1 elongated point: Q = 0.03333 A, above minimum by 0.001832 eV
all tests passed
```
